# Image-potential state outside a dielectric: why 0.60 eV?: a numerical check

```python
# Result under test: an electron outside an impenetrable flat dielectric has
# its lowest image-potential state at binding B = (Ry/16)*beta**2, where
# beta = (eps-1)/(eps+1), eps = relative permittivity, Ry = Rydberg energy.
# The potential energy is -A/z, with A = beta*e^2/(16*pi*epsilon_0).
# z = distance from the surface; a = length in the state z*exp(-z/a).
# Energies are in eV and lengths in nm. The vacuum level is zero energy.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

charge = const.e
kinetic = const.hbar**2 / (2 * const.m_e * charge) * 1e18  # hbar^2/2m
coulomb = charge / (4 * np.pi * const.epsilon_0) * 1e9    # e^2/4 pi eps0
rydberg = const.physical_constants["Rydberg constant times hc in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] * 1e9
eps_si = 11.7


def image_factor(eps):
    return (eps - 1) / (eps + 1)


def binding_formula(beta):
    return rydberg * beta**2 / 16


beta = image_factor(eps_si)
strength = beta * coulomb / 4
length = 4 * bohr / beta
binding = binding_formula(beta)
binding_metal = binding_formula(1.0)


# Electrostatics: match potential and normal displacement mode by mode.
def matched_energy(z, eps):
    def integrand(k):
        source = np.exp(-k * z)
        matrix = np.array([[1.0, -1.0], [1.0, eps]])
        reflected, transmitted = np.linalg.solve(matrix, [-source, source])
        return reflected * source
    return 0.5 * coulomb * quad(integrand, 0, 30 / z, epsabs=1e-11)[0]


for distance in (0.2, 0.4, 1.0):
    direct = matched_energy(distance, eps_si)
    assert abs(direct / (-strength / distance) - 1) < 1e-7

# Pull of the induced surface charge against the slope of the energy.
z_test = 0.4


def sheet_pull(rho):
    radius = np.hypot(rho, z_test)
    surface_charge = -beta * z_test / (2 * np.pi * radius**3)
    return coulomb * surface_charge * z_test / radius**3 * 2 * np.pi * rho


sheet_force = quad(sheet_pull, 0, np.inf)[0]
dz = 1e-3
slope_force = -(matched_energy(z_test + dz, eps_si)
                - matched_energy(z_test - dz, eps_si)) / (2 * dz)
assert abs(sheet_force / slope_force - 1) < 1e-4


# Finite-difference Schroedinger equation, with a hard or finite wall.
def solve_levels(pull, offset=0.0, field=0.0, barrier=None, count=1):
    step = 0.004
    first = 1 if barrier is None else -500
    z = step * np.arange(first, 4001)
    outside = np.maximum(z, 0) + offset
    potential = -pull / outside + field * z
    if barrier is not None:
        edge = potential[z == 0]
        potential[z < 0] = barrier
        potential[z == 0] = (edge + barrier) / 2
    diagonal = 2 * kinetic / step**2 + potential
    coupling = np.full(len(z) - 1, -kinetic / step**2)
    energies, states = eigh_tridiagonal(
        diagonal, coupling, select="i", select_range=(0, count - 1))
    return energies, states, z


energies, states, grid = solve_levels(strength, count=2)
density = states[:, 0]**2
mean_z = np.sum(grid * density) / np.sum(density)
peak_z = grid[np.argmax(density)]
metal_numeric = -solve_levels(coulomb / 4)[0][0]
assert abs(-energies[0] / binding - 1) < 3e-4
assert abs(-energies[1] / (binding / 4) - 1) < 3e-4
assert abs(metal_numeric / binding_metal - 1) < 3e-4
assert abs(mean_z / (1.5 * length) - 1) < 1e-3
assert abs(peak_z - length) < 0.005  # grid spacing is 0.004 nm
assert abs(-energies[0] - 0.60) < 0.005
assert abs(metal_numeric - 0.85) < 0.005

# Image plane behind the wall, then a penetrable wall with the same offset.
offset = 0.1
barrier = 1.0
shifted = -solve_levels(strength, offset=offset)[0][0]
leaky = -solve_levels(strength, offset=offset, barrier=barrier)[0][0]


def outer_wave(bound, distance):
    decay = np.sqrt(bound / kinetic)
    index = strength / (2 * kinetic * decay)
    return float(mp.re(mp.whitw(index, 0.5, 2 * decay * distance)))


def wall_mismatch(bound):
    delta = 1e-4
    slope = (outer_wave(bound, offset + delta)
             - outer_wave(bound, offset - delta)) / (2 * delta)
    inner_decay = np.sqrt((barrier + bound) / kinetic)
    return slope - inner_decay * outer_wave(bound, offset)


shifted_check = brentq(lambda b: outer_wave(b, offset),
                       shifted - 0.01, shifted + 0.01)
leaky_check = brentq(wall_mismatch, leaky - 0.01, leaky + 0.01)
assert abs(shifted - shifted_check) < 1e-3
assert abs(leaky - leaky_check) < 2e-3  # potential jump on the grid

# Classical round trip, giving the scale of escape into bulk states.
turning = strength / binding


def inverse_speed(z):
    kinetic_energy = (strength / z - binding) * charge
    return 1 / np.sqrt(2 * kinetic_energy / const.m_e)


# The substitution z = turning*sin(angle)^2 removes the end singularity.
def time_integrand(angle):
    z = turning * np.sin(angle)**2
    return inverse_speed(z) * turning * np.sin(2 * angle)


period = 2e-9 * quad(time_integrand, 1e-7, np.pi / 2 - 1e-7)[0]
width = const.hbar / charge / period
orbital_quantum = const.h / charge / period
assert abs(width / (binding / np.pi) - 1) < 1e-5

# Static field pressing the electron to the surface: 1 MV/cm = 0.1 V/nm.
field_mv_cm = 0.1
field = 0.1 * field_mv_cm
field_shift = solve_levels(strength, field=field)[0][0] - energies[0]
assert abs(field_shift / (field * 1.5 * length) - 1) < 0.03

# Changed screening and thermal energy.
eps_short, eps_hot = 8.0, 12.5
binding_short = -solve_levels(image_factor(eps_short) * coulomb / 4)[0][0]
binding_hot = -solve_levels(image_factor(eps_hot) * coulomb / 4)[0][0]
for eps, value in ((eps_short, binding_short), (eps_hot, binding_hot)):
    assert abs(value / binding_formula(image_factor(eps)) - 1) < 3e-4
temperature = 900.0
thermal = const.k * temperature / charge
affinity = 4.0
direct_gap = 3.4

print(f"Relative permittivity: {eps_si:.1f}")
print(f"Image factor beta: {beta:.4f}")
print(f"beta squared: {beta**2:.4f}")
print(f"Rydberg energy: {rydberg:.4f} eV")
print(f"Bohr radius: {bohr:.5f} nm")
print(f"Potential strength A: {strength:.4f} eV nm")
print(f"Length a: {length:.4f} nm")
print(f"Binding, dielectric, formula: {binding:.4f} eV")
print(f"Binding, dielectric, numerical: {-energies[0]:.4f} eV")
print(f"Binding, perfect metal, formula: {binding_metal:.4f} eV")
print(f"Binding, perfect metal, numerical: {metal_numeric:.4f} eV")
print(f"Binding, second dielectric level: {-energies[1]:.4f} eV")
print(f"Main result in other unit: {binding * charge:.3e} J")
print(f"Density peak, numerical: {peak_z:.3f} nm")
print(f"Mean distance, numerical: {mean_z:.3f} nm")
print(f"Image-plane offset behind wall: {offset:.2f} nm")
print(f"Binding with offset, hard wall: {shifted:.3f} eV")
print(f"Finite barrier above vacuum: {barrier:.1f} eV")
print(f"Binding with offset, finite wall: {leaky:.3f} eV")
print(f"Rough silicon electron affinity: {affinity:.1f} eV")
print(f"State above conduction edge: {affinity - binding:.1f} eV")
print(f"Classical round-trip time: {period * 1e15:.2f} fs")
print(f"Width scale, escape each trip: {width:.3f} eV")
print(f"Orbital quantum h/T: {orbital_quantum:.2f} eV")
print(f"Rough silicon direct gap: {direct_gap:.1f} eV")
print(f"Trial lower constant permittivity: {eps_short:.1f}")
print(f"Binding at that permittivity: {binding_short:.3f} eV")
print(f"Trial hot-crystal permittivity: {eps_hot:.1f}")
print(f"Binding at that permittivity: {binding_hot:.3f} eV")
print(f"Pressing field: {field_mv_cm:.1f} MV/cm")
print(f"Upward level shift by field: {field_shift:.4f} eV")
print(f"Rough growth temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {thermal:.3f} eV")
print("no test failed")
```

Printed output:

```
Relative permittivity: 11.7
Image factor beta: 0.8425
beta squared: 0.7098
Rydberg energy: 13.6057 eV
Bohr radius: 0.05292 nm
Potential strength A: 0.3033 eV nm
Length a: 0.2512 nm
Binding, dielectric, formula: 0.6036 eV
Binding, dielectric, numerical: 0.6036 eV
Binding, perfect metal, formula: 0.8504 eV
Binding, perfect metal, numerical: 0.8503 eV
Binding, second dielectric level: 0.1509 eV
Main result in other unit: 9.671e-20 J
Density peak, numerical: 0.252 nm
Mean distance, numerical: 0.377 nm
Image-plane offset behind wall: 0.10 nm
Binding with offset, hard wall: 0.322 eV
Finite barrier above vacuum: 1.0 eV
Binding with offset, finite wall: 0.585 eV
Rough silicon electron affinity: 4.0 eV
State above conduction edge: 3.4 eV
Classical round-trip time: 3.43 fs
Width scale, escape each trip: 0.192 eV
Orbital quantum h/T: 1.21 eV
Rough silicon direct gap: 3.4 eV
Trial lower constant permittivity: 8.0
Binding at that permittivity: 0.514 eV
Trial hot-crystal permittivity: 12.5
Binding at that permittivity: 0.617 eV
Pressing field: 0.1 MV/cm
Upward level shift by field: 0.0038 eV
Rough growth temperature: 900 K
Thermal energy kT: 0.078 eV
no test failed
```
